Why lead-injected spectral functions can miss charge in bound states

**Q.** I compute the electron density of a ballistic device by adding what each lead injects. For lead α I take the spectral function GΓ_αG†, weight it with the Fermi function f_α, and integrate over energy. Every electron came in through some lead, so this must be all the charge.

**A.** Let us first fix what the symbols mean. H is the one-electron Hamiltonian of the finite device, H_α that of semi-infinite lead α, and V_α the matrix that takes a device state into that lead. Electrons move independently in a fixed mean field, and the device and lead orbitals are orthonormal. Eliminating the leads gives

G(E) = [E + iη − H − ∑_α Σ_α(E)]⁻¹, η → 0⁺,

Σ_α(E) = V_α†(E + iη − H_α)⁻¹V_α, Γ_α = i(Σ_α − Σ_α†).

Since i[(x + i0)⁻¹ − (x − i0)⁻¹] = 2πδ(x), the broadening is

Γ_α(E) = 2π V_α† δ(E − H_α) V_α.

It vanishes wherever lead α has no states. Your density matrix, per spin, is

ρ_inj = ∑_α ∫ dE/(2π) f_α(E) GΓ_αG†.

To see whether it is complete, set every f_α = 1. A complete formula must then return one electron for each device orbital.

**Q.** It does. The total spectral function A = i(G − G†) integrates to 2π times the unit matrix, and A equals G(Γ_L + Γ_R)G†.

**A.** The first statement holds. G is the device block of the resolvent of the whole Hermitian system, so A is 2π times a sum over all eigenstates, each with a delta function and projected on the device. Completeness then gives ∫A dE/(2π) = 1.

The second needs care. From the definition of G, with η kept,

(G†)⁻¹ − G⁻¹ = −2iη + ∑_α(Σ_α − Σ_α†) = −i(2η + ∑_αΓ_α).

Multiply by G on the left and G† on the right. The left side becomes G − G†, and multiplying by i gives

A = G(∑_αΓ_α + 2η)G†.

You dropped 2ηGG†. That is allowed where G stays finite as η → 0. At an undamped pole GG† grows as 1/η² over an energy width of order η, so the integral of 2ηGG† stays finite.

**Q.** When is there such a pole?

**A.** When the whole system has a normalizable eigenstate. Take one at an energy E_b outside both lead bands, with part φ in the device and χ_α in lead α. The lead rows of the Schrödinger equation read (E_b − H_α)χ_α = V_αφ, so

χ_α = (E_b − H_α)⁻¹V_αφ.

Inserting this in the device rows gives

[H + ∑_αΣ_α(E_b)]φ = E_bφ.

The norm in each lead follows from the same expression:

⟨χ_α|χ_α⟩ = ⟨φ|V_α†(E_b − H_α)⁻²V_α|φ⟩ = −⟨φ|Σ_α′(E_b)|φ⟩,

because differentiating (E − H_α)⁻¹ gives −(E − H_α)⁻². Write φ = √Z b, with b normalized inside the device, and w_α = −⟨b|Σ_α′|b⟩. Total norm one means Z(1 + w_L + w_R) = 1, so

Z = 1/(1 + w_L + w_R).

Z is the fraction of the bound state inside the device. The state contributes 2πZ|b⟩⟨b|δ(E − E_b) to A. In ρ_inj we take Γ_α at η = 0, so it is exactly zero at E_b and the state contributes nothing to GΓ_αG†. The order matters: an η kept in Γ_α leaves a finite contribution even as η → 0, a case we return to below. Subtracting the bound term from the full sum rule leaves

∑_α ∫ dE/(2π) GΓ_αG† = 1 − ∑_b Z_b|b⟩⟨b|.

Your premise fails here: an electron in this state is not part of any wave arriving from a lead.

**Q.** Show me numbers. I would expect a small correction.

**A.** Take one level at −2.5, in units of the lead hopping. It couples with links v_L = 0.8 and v_R = 0.5 to chains centred at c_L = 0 and c_R = 0.3. Each band extends 2 on either side of its centre.

Removing the end site of a semi-infinite chain leaves the same chain, so its end Green function obeys g = 1/(x − g), with x = E − c_α. Below the band the solution that vanishes at large |x| is

g = [x + √(x² − 4)]/2, and Σ_α = v_α²g.

At E = −2.8516 this gives Σ_L = 0.64 × (−0.4095) = −0.2621 and Σ_R = 0.25 × (−0.3580) = −0.0895. Their sum, −0.3516, added to −2.5 returns −2.8516, so this is the bound energy. The derivative is

g′ = [1 + x/√(x² − 4)]/2,

which gives w_L = 0.1289 and w_R = 0.0367. Hence Z = 1/1.1657 = 0.8579. Direct integration of the injected spectral function gives 0.1421, and the two add to one. Here the leads inject only 14% of the level's spectral weight.

The missing part is not always large. If the level moves up until E_b approaches a band edge, √(x² − 4) goes to zero and w_α diverges. The state spreads into the lead, and Z goes to zero for this fixed device. Without a bound state nothing is missing.

**Q.** But my equilibrium charges agree with other methods. I integrate G along a contour in the complex plane.

**A.** Then you are using all of G, not its injected part. In equilibrium the whole system has density matrix f(H_total), so the bound state has occupation f(E_b) and

ρ_eq = ρ_inj + ∑_b f(E_b) Z_b|b⟩⟨b|.

A contour that encloses the occupied spectrum encloses the bound pole too. For the level above, put μ = −2.80 and kT = 0.1. Then f(E_b) = 1/[1 + exp(−0.516)] = 0.626, and the bound charge is 0.8579 × 0.626 = 0.537. The injected charge is zero to four decimals. A sum over Matsubara frequencies, which uses G away from the real axis, gives 0.5371, the same as injected plus bound charge.

**Q.** Good, so I use the contour with f_L and add a bias correction from the right lead. That settles the nonequilibrium case.

**A.** It settles it by an unannounced choice. The recipe is

ρ = ∫ dE/(2π) f_L A + ∫ dE/(2π) (f_R − f_L) GΓ_RG†.

Insert A = G(Γ_L + Γ_R)G† + 2π∑_bZ_b|b⟩⟨b|δ(E − E_b). The terms f_LGΓ_RG† cancel, leaving

ρ = ρ_inj + ∑_b f_L(E_b) Z_b|b⟩⟨b|.

Start from the right lead instead and f_R(E_b) appears. The scattering states are the same in both versions; only the bound filling has changed.

**Q.** Surely the steady state decides which is right. Connect the leads, wait, and see.

**A.** Let us do that for one level with one bound state, setting ħ = 1. Before time zero the level has occupation d₀ and each lead state q, of energy ε_q and coupling V_q, has occupation f_q. Then the links are switched on. The amplitude to remain on the level is

a(t) = Z exp(−iE_bt) + a_c(t),

where a_c comes from the continuum and fades, since its phases spread over a smooth spectrum. An electron starting in lead state q reaches the level with amplitude

a_q(t) = −iV_q ∫₀ᵗ dτ a(τ) exp[−iε_q(t − τ)].

At late times the a_c part gives V_qG_c(ε_q)exp(−iε_qt), where G_c is the continuum part of G. The bound part can be integrated directly:

ZV_q[exp(−iε_qt) − exp(−iE_bt)]/(ε_q − E_b).

Since G(E) = G_c(E) + Z/(E − E_b) inside the bands, the sum is

a_q(t) → V_q{G(ε_q)exp(−iε_qt) − Z exp(−iE_bt)/(ε_q − E_b)}.

Square this, weight with f_q and sum over q. The cross term oscillates at ε_q − E_b, never zero because E_b is outside the bands, and averages away in the sum. With ∑_q|V_q|²F(ε_q) = ∫dE Γ_αF/(2π) for each lead, and with the level's own remainder d₀Z², the late charge is

N = N_inj + Z n_b,

n_b = Z{d₀ + ∑_α ∫ dE/(2π) f_αΓ_α/(E_b − E)²}.

The initial occupation d₀ survives. Waiting does not erase it.

**Q.** Does a real time evolution show that, or might something slow still drain the state?

**A.** Take the same level and kT = 0.1, with μ_L = −0.5 and μ_R = −1.5. The injected charge is 0.0592. If the level starts empty, n_b = 0.0789 and

N = 0.0592 + 0.8579 × 0.0789 = 0.1269.

If it starts filled, n_b = 0.9368 and

N = 0.0592 + 0.8579 × 0.9368 = 0.8629.

Evolving a closed chain with 300 sites in each lead, and averaging from time 100 to 250 in inverse hopping units, gives 0.1269 and 0.8629. The leads, biases and late Hamiltonian are identical in the two runs. Within this noninteracting model nothing drains the state, since it is an eigenstate of the final Hamiltonian.

With two bound states there may be no steady charge at all. For an initially filled level and empty leads, the late occupation is

|Z₁exp(−iE₁t) + Z₂exp(−iE₂t)|² = Z₁² + Z₂² + 2Z₁Z₂cos[(E₁ − E₂)t].

Its peak-to-peak size is 4Z₁Z₂. A level at zero with two links of 1.5 to bands centred at zero has one bound state on each side of the band, each with Z = 0.3571. The formula gives 0.510 and the evolved chain 0.5105. Occupations alone do not describe such a state; the coherence between the bound states is needed.

**Q.** In practice I keep a small imaginary part η in the leads. Then Γ_α is not quite zero outside the band, and I do see a peak at E_b. Doesn't that recover the charge?

**A.** It can recover the amount while inventing the occupation. Near E_b, Σ_α(E + iη) ≈ Σ_α(E) + iηΣ_α′, so the broadening seen by b is −2ηΣ_α′, or 2ηw_α. Let D = 1 if you also put η in the device and D = 0 if not. With w = w_L + w_R, the inverse Green function for b is, to leading order,

(E − E_b)/Z + iη(w + D).

Using ∫dE/[E²/Z² + c²] = πZ/c, the peak injected by lead α has area

∫ dE/(2π) 2ηw_α/[(E − E_b)²/Z² + η²(w + D)²] = Z w_α/(w + D).

For D = 0 the areas sum to Z, and the occupation becomes

n_b = (w_Lf_L + w_Rf_R)/(w_L + w_R).

For D = 1, with no injection term for the device's own η, they sum to Zw/(1 + w) = Z(1 − Z). In our level with η = 10⁻⁵ the left and right areas are 0.6676 and 0.1902 for D = 0. Their sum, 0.8578, agrees with Z = 0.8579 within rounding. For D = 1 the total is 0.1219, so most of the bound charge is lost again.

You must also resolve the peak. For D = 0 its half-width is ηwZ = η(1 − Z), about 1.4 × 10⁻⁶ here. A uniform grid of step 0.001 gives a charge of 192 if a node sits on the peak, and 0.0038 if the peak lies midway between nodes. The true weight is 0.86.

**Q.** Suppose I resolve it. Why not accept w_L and w_R as the physical tendency of each lead to fill the state?

**A.** Because w_α is the norm of the tail beyond the boundary you drew, relative to the device part. Move the boundary and the weights change, although the physical system does not. A planar device shows how much this matters.

Take a quantum well 5 nm wide and 0.12 eV deep between n-type contacts, at 300 K. The mass is 0.067 electron masses everywhere, and the contacts hold 5 × 10¹⁷ electrons per cm³. The device region is 40 nm long and the grid spacing 0.5 nm. The Fermi level lies 13.9 meV above the contact band edge, and the well has one bound level 62.0 meV below that edge. Refining the grid to 0.125 nm raises this level by about 0.25 meV and changes the sheet densities quoted below by less than 0.5%.

**Q.** Wait. An electron in that level can also move in the plane. With enough in-plane energy, its total energy lies inside the contact bands. Then it is not outside them.

**A.** In a perfectly planar structure the in-plane wavevector k is conserved. For each k the contact band starts at ħ²k²/(2m), and the bound level sits at E_b + ħ²k²/(2m), still 62.0 meV below. The level has no lead broadening at any k. Roughness, impurities and phonons can change k, and then it can exchange electrons with the continuum.

The equilibrium sheet density follows by summing over k and two spins. With ε = ħ²k²/(2m), 2d²k/(2π)² becomes [m/(πħ²)]dε, and

n_s = [m/(πħ²)] ∫₀^∞ dε/{1 + exp[(E_b + ε − μ)/kT]}
= [m kT/(πħ²)] ln{1 + exp[(μ − E_b)/kT]}.

Here kT = 25.85 meV, so the prefactor is 7.24 × 10¹¹ cm⁻². The exponent is (13.90 + 62.03)/25.85 = 2.94 and the logarithm 2.99. The bound sheet is therefore 2.16 × 10¹² cm⁻². The leads inject 1.58 × 10¹² cm⁻² into the 40 nm. Leaving out the bound level loses

2.16/(1.58 + 2.16) = 58%

of all device electrons, and 97% of those inside the well. A closed chain 1000 nm long, which needs no self-energies, reproduces the total density at every device site to better than 0.1% of the contact density.

**Q.** And under bias?

**A.** Apply 40 mV and let the potential fall linearly across the well. This profile is imposed and held fixed in what follows. Measured from the left band edge, the right edge is at −40 meV and the level at −83.8 meV, below both. The right Fermi level is 13.9 − 40 = −26.1 meV. Filling the level from either contact gives

left: 7.24 × 10¹¹ × ln[1 + exp(97.7/25.85)] = 2.75 × 10¹² cm⁻²,

right: 7.24 × 10¹¹ × ln[1 + exp(57.7/25.85)] = 1.69 × 10¹² cm⁻².

The second is 39% below the first. Now apply the η-in-leads rule. In the 40 nm device the left contact has share w_L/(w_L + w_R) = 0.010, and the sheet is 1.70 × 10¹² cm⁻². Cut the device at the well edges and the share becomes 0.292 and the sheet, still counted over the same 40 nm, 2.00 × 10¹² cm⁻². The potential, level and contacts are the same.

The shift can be traced. Outside the well the state decays as exp(−κz), with κ = √(2m|E_b − U|)/ħ and U the local band edge. With ħ²/(2m) = 0.569 eV nm², κ_L = √(0.0838/0.569) = 0.384 nm⁻¹ and κ_R = √(0.0438/0.569) = 0.277 nm⁻¹. Moving each boundary outward by 17.5 nm multiplies w_L/w_R by

exp[−2(0.384 − 0.277) × 17.5] ≈ 0.024.

The ratio falls from 0.292/0.708 = 0.41 to about 0.010, as found.

**Q.** Then what should I put in for n_b?

**A.** The process that fills the level in your device. Suppose contact α supplies electrons through inelastic scattering at rate γ_αf_α(1 − n_b) and removes them at rate γ_α(1 − f_α)n_b, with f_α taken at the level energy. This ratio of rates requires the phonons that exchange the energy to be in equilibrium at the contact temperature, and γ_α can itself depend on the contact's Fermi level. Setting the net rate to zero gives

∑_αγ_α[f_α(1 − n_b) − (1 − f_α)n_b] = ∑_αγ_α(f_α − n_b) = 0,

n_b = ∑_αγ_αf_α/∑_αγ_α.

This looks like the η rule, but γ_α are scattering rates to be calculated or measured, not tail norms set by a boundary. For the planar well the balance is needed for each k, or for the whole level if in-plane scattering is fast.

In Green-function terms, include a scattering broadening Γ_s and its injection term Γ_sf_s. For weak Γ_s, smooth across the peak, the bound charge is

∫ dE/(2π) Γ_sf_s/[(E − E_b)²/Z² + Γ_s²/4] = Z f_s(E_b).

The strength cancels but the filling f_s does not. Weak scattering can set the occupation; it just takes longer to do so. If the scattering acts for less time than that, the preparation still matters.

**Q.** How close is this well to something one would build?

**A.** The mass and the permittivity, set to 12.9 in this model, are close to those of GaAs, and the well depth is roughly that of a low-indium InGaAs layer in GaAs. Overall neutrality needs an extra donor sheet of 1.74 × 10¹² cm⁻² in the well, or 3.5 × 10¹⁸ cm⁻³ over 5 nm, which is heavy doping. The electrons and donors do not coincide, but the resulting first-order shift of the level is only −2.7 meV. Exchange is larger: a zero-thickness, zero-temperature estimate at the Fermi wavevector is −26 meV. Lowering the level rigidly by that amount at fixed μ raises the logarithm from 2.99 to 3.97 and the bound sheet by about a third. This is only a rough scale: the finite thickness of the state alone reduces the shift to about −15 meV. Exchange among the contact electrons also lowers μ, by about 9 meV in the same zero-temperature estimate (crude for these barely degenerate contacts), and only the difference matters. The net shift of about −7 meV raises the bound sheet by less than a tenth, and correlation changes it again. Nonparabolicity enters through (μ − well bottom)/gap, about 0.1 for a gap near 1.4 eV. Real wells also break conservation of k. A trial scattering time of 1 ps gives a width of 0.66 meV, but donors this dense inside the well scatter faster: a Born estimate for scattering within the level by randomly placed donors gives a width of 10 to 20 meV at the Fermi wavevector, depending on whether the contact electrons screen along with those in the well, and several times more at small k. There it becomes comparable with the 62 meV binding or larger, and the estimate itself fails. The sharp level is therefore an idealization at this doping. This width is not yet the rate of exchange with the contacts, which must be computed separately, but scattering of this strength can control the filling.

**Q.** If I forget the level, won't the Poisson equation restore neutrality anyway?

**A.** It will react to a charge that is missing only from your formula. The donors in the well would appear uncompensated. For linear screening of a sheet n_s, the potential is φ₀exp(−|z|/λ). Its slope jumps by 2φ₀/λ at the sheet, and Gauss's law sets this equal to en_s/ε, so φ₀ = en_sλ/(2ε). With λ = 7.2 nm this is 109 mV. That exceeds kT/e fourfold, so linear screening gives only a rough scale. Its sign deepens the well for electrons and so binds the omitted level more strongly.

The estimate also assumes that the surrounding electrons screen as they do in the contact. Injected electrons alone do not. Apart from reflection and interference, an electron with energy E above the band edge has a density proportional to 1/√(E + W) where the potential energy is lowered by W, because it moves faster there. This classical trend makes the density fall as a broad dip deepens: adding the 109 mV screened dip above lowers the injected sheet in the 40 nm from 1.58 to about 0.9 × 10¹² cm⁻². In the narrow well itself interference can reverse the trend: deepening only the 5 nm well from 0.12 to 0.22 eV raises the small injected sheet inside it from about 0.05 to 0.13 × 10¹² cm⁻², until a second level binds near 0.225 eV and it drops again. Any further level pulled below the band edge is omitted too. Repeating the Poisson step with the same incomplete formula can thus deepen the well further instead of restoring neutrality. With the potential held fixed at the ends of the 40 nm region, the iteration settles about 0.35 eV deeper at the centre, with eight bound levels and only about a tenth of the donor charge compensated.

**Q.** So my check should be to search below the lead bands for bound states?

**A.** Search every energy outside the bands, including above them and in gaps between them. Even that can miss a state. Connect two sites at energy zero to the end of one lead with equal links of 0.5. Their antisymmetric combination has coupling (0.5 − 0.5)/√2 = 0. It lies inside the band but has no broadening, and the injected norm is 1.0000 instead of 2.

The safer check is the sum rule with all f_α = 1, site by site. Set η = 0 in Γ_α for this test. Restricting the integral to the lead bands is not enough, because a state bound in one lead channel can lie inside the band of another. If η is kept in the leads alone, any bound state with a tail in a lead gives a peak that, once resolved, fills the deficit and hides the state; only a state with no lead tail, like the antisymmetric one above, still shows. For the biased well, the injected norm plus Z|b|² equals one to within 10⁻¹³ at every site. Once the energy grid resolves every narrow resonance, a deficit tells you where an undamped state lives and how much charge it can hold. It does not tell you how full it is. The remaining figures for both models are in the numerical output.

Numbers as computed

```
SINGLE LEVEL: energy -2.5, links 0.8 and 0.5, band centers 0 and 0.3
bound energy: -2.8516 lead hopping
bound weight Z on level: 0.8579 
injected spectral norm: 0.1421 
equilibrium mu (kT = 0.1): -2.80 lead hopping
equilibrium injected charge: 0.0000 electrons
equilibrium injected + bound charge: 0.5371 electrons
equilibrium Matsubara charge: 0.5371 electrons
Time evolution: lead mu = -0.5 (left), -1.5 (right), kT = 0.1
injected charge: 0.0592 electrons
start empty: bound occupation: 0.0789 
start empty: late charge, evolved: 0.1269 electrons
start empty: late charge, formula: 0.1269 electrons
start filled: bound occupation: 0.9368 
start filled: late charge, evolved: 0.8629 electrons
start filled: late charge, formula: 0.8629 electrons
two bound states (level 0, links 1.5): each Z: 0.3571 
beat peak-to-peak, evolved: 0.5105 electrons
eta: 1.0e-05 lead hopping
eta in leads only: peak from left: 0.6676 
eta in leads only: peak from right: 0.1902 
eta also in device: peak from both leads: 0.1219 
grid step 0.001, node on peak: charge: 192.1 
grid step 0.001, peak between nodes: charge: 0.0038 
two sites, one hidden state: injected norm: 1.0000 of 2
WELL: 5.0 nm, 0.12 eV deep; device 40.0 nm; grid 0.5 nm
mass 0.067 m_e; eps_r 12.9; T 300 K; contacts 5.0e+17 cm^-3
thermal energy kT: 25.85 meV
Fermi level above contact band edge: 13.90 meV
bound level from contact band edge: -62.03 meV
Z, 40 nm device: 0.9999975 
Z, device cut at well edges: 0.7376 
injected sheet, 40 nm: 1.576e+12 cm^-2
bound sheet, 40 nm: 2.162e+12 cm^-2
missing share, 40 nm: 57.8 %
missing share, inside well: 96.8 %
extra donor sheet for neutrality: 1.739e+12 cm^-2
bias: 40.0 mV
biased bound level from left band edge: -83.76 meV
largest biased sum-rule error: 6.5e-14 
biased injected sheet: 1.447e+12 cm^-2
bound sheet filled from left: 2.750e+12 cm^-2
bound sheet filled from right: 1.688e+12 cm^-2
eta-in-leads rule, left share: 0.0100 (40 nm device), 0.2923 (cut at well)
eta-in-leads rule, bound sheet: 1.698e+12 (40 nm), 1.998e+12 (cut) cm^-2
neglected residual Hartree shift, first order: -2.7 meV
neglected 2D exchange at Fermi wavevector, T=0: -26.2 meV
nonparabolicity: (mu - well bottom)/rough gap 1.42 eV: 0.094 
level width for trial scattering time 1 ps: 0.66 meV
contact screening length: 7.17 nm
potential scale if bound charge is dropped: 109 mV
```
